# Sampling Ion Entry into a Sheath: Flux-Weighted Against Density-Weighted Velocities: verification in Python

```python
"""
Result under test: ions crossing a plane from an undrifted half-Maxwellian
have normal-velocity density g(v) ~ v exp(-m v^2 / 2T) and mean normal energy T.
Sampling the density-weighted law f(v) ~ exp(-m v^2 / 2T) gives T/2 instead.
Symbols: T ion temperature (energy), m ion mass, s = sqrt(T/m) thermal speed,
x = (sheath drop energy)/T, theta = angle from the surface normal.
Scaled work uses s = 1 and T = 1, so that normal energy is v^2/2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfcx
from scipy.stats import ks_2samp

rng = np.random.default_rng(20240)

# Inputs of the example (rough values for an argon etch plasma)
ion_T = 0.05            # eV
electron_T = 3.0        # eV
drop = 100.0            # V
edge_density = 3e16     # m^-3
pressure_mtorr = 5.0
gas_T = 500.0           # K
cx_cross_section = 1e-18  # m^2, high value; argon at 10 to 100 eV has about 4e-19
rf_frequency = 13.56e6  # Hz
ripple = 0.10           # relative modulation of the sheath drop
mass = 39.95 * const.atomic_mass
e = const.e
s_thermal = np.sqrt(ion_T * e / mass)


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def agrees(sample, target):
    """Sample mean within five standard errors of the target."""
    return abs(sample.mean() - target) < 5 * sample.std() / np.sqrt(sample.size)


def average(func, power, drift=0.0):
    """Average over v>0 with weight v^power times a (drifting) Maxwellian."""
    def weight(v):
        return v**power * np.exp(-0.5 * (v - drift)**2)
    edges = [0.0, max(drift - 6, 0.5), drift + 1.0, drift + 12.0]
    top = sum(quad(lambda v: func(v) * weight(v), a, b, limit=200)[0]
              for a, b in zip(edges[:-1], edges[1:]))
    bottom = sum(quad(weight, a, b, limit=200)[0]
                 for a, b in zip(edges[:-1], edges[1:]))
    return top / bottom


def normal_energy(v):
    return 0.5 * v**2


# Moments of both laws by quadrature
flux_mean = average(normal_energy, 1)
density_mean = average(normal_energy, 0)
flux_std = np.sqrt(average(lambda v: normal_energy(v)**2, 1) - flux_mean**2)
density_std = np.sqrt(average(lambda v: normal_energy(v)**2, 0)
                      - density_mean**2)
assert abs(flux_mean - 1) < 1e-8 and abs(density_mean - 0.5) < 1e-8
assert abs(flux_std - 1) < 1e-8 and abs(density_std - np.sqrt(0.5)) < 1e-8

# Real crossings: move a uniform Maxwellian gas for unit time, count crossers
n_gas, depth = 5_000_000, 8.0
position = -depth * rng.random(n_gas)
velocity = rng.standard_normal(n_gas)
crossers = velocity[position + velocity > 0]
inward = velocity[velocity > 0]
n_cross = crossers.size
assert agrees(normal_energy(crossers), 1.0)
assert agrees(normal_energy(inward), 0.5)
expected_cross = n_gas / (depth * np.sqrt(2 * np.pi))
assert abs(n_cross - expected_cross) < 5 * np.sqrt(expected_cross)

# The two samplers, compared with the real crossers
v_right = np.sqrt(-2 * np.log(1 - rng.random(n_cross)))
v_wrong = np.abs(rng.standard_normal(n_cross))
ks_right = ks_2samp(crossers, v_right, method="asymp").statistic
ks_wrong = ks_2samp(crossers, v_wrong, method="asymp").statistic
ks_limit = 1.95 * np.sqrt(2 / n_cross)   # about the 0.1 % level
assert agrees(normal_energy(v_right), 1.0)
assert agrees(normal_energy(v_wrong), 0.5)
assert ks_right < ks_limit < ks_wrong

# Repair of density samples by the weight v; ratio error by linearization
weighted_mean = np.sum(v_wrong * normal_energy(v_wrong)) / np.sum(v_wrong)
residual = v_wrong * (normal_energy(v_wrong) - weighted_mean) / v_wrong.mean()
assert abs(weighted_mean - 1) < 5 * residual.std() / np.sqrt(n_cross)

# Entry angles and total energy with isotropic transverse velocities
transverse_sq = np.sum(rng.standard_normal((2, n_cross))**2, axis=0)
angle_flux = np.arctan2(np.sqrt(transverse_sq), crossers)
angle_density = np.arctan2(np.sqrt(transverse_sq), inward[:n_cross])
total_flux = normal_energy(crossers) + 0.5 * transverse_sq
total_density = normal_energy(inward[:n_cross]) + 0.5 * transverse_sq
assert agrees(angle_flux, np.pi / 4) and agrees(angle_density, 1.0)
assert agrees(total_flux, 2.0) and agrees(total_density, 1.5)
for cut in (0.4, 0.8, 1.2):   # cumulative laws sin^2 and 1 - cos
    assert agrees((angle_flux < cut).astype(float), np.sin(cut)**2)
    assert agrees((angle_density < cut).astype(float), 1 - np.cos(cut))


def slab_filling(law, tau):
    """Ions in a slab L after time t, in units Gamma L/s; tau = s t/L."""
    early = quad(lambda v: law(v) * tau, 0, 1 / tau)[0]
    late = quad(lambda v: law(v) / v, 1 / tau, 1, limit=300)[0]
    fast = quad(lambda v: law(v) / v, 1, np.inf)[0]
    return early + late + fast


def law_flux(v):
    return v * np.exp(-0.5 * v**2)


def law_density(v):
    return np.sqrt(2 / np.pi) * np.exp(-0.5 * v**2)


filling = {}
for tau in (100.0, 10000.0):
    filling[tau] = (slab_filling(law_flux, tau), slab_filling(law_density, tau))
    log_law = np.sqrt(2 / np.pi) * (np.log(tau) + 1
                                    + 0.5 * (np.log(2) - np.euler_gamma))
    assert abs(filling[tau][1] - log_law) < 1e-4
    assert abs(filling[tau][0] - np.sqrt(np.pi / 2)) < 1 / tau

# Mean tan^2(theta) at the wafer, closed forms against quadrature
tan_sq = {}
for x in (1.0, drop / ion_T):
    right = float(mp.exp(x) * mp.e1(x))
    wrong = float(np.sqrt(np.pi / x) * erfcx(np.sqrt(x)))
    for closed, power in ((right, 1), (wrong, 0)):
        direct = average(lambda v: 1 / (normal_energy(v) + x), power)
        assert abs(direct / closed - 1) < 1e-7
    tan_sq[x] = (right, wrong)


def rms_angle(mean_tan_sq):
    return np.degrees(np.arctan(np.sqrt(mean_tan_sq)))


# Child-law sheath thickness; check its potential against Poisson's equation
bohm_speed = np.sqrt(electron_T * e / mass)
current = e * edge_density * bohm_speed
thickness = np.sqrt(4 * const.epsilon_0 / 9 * np.sqrt(2 * e / mass)
                    * drop**1.5 / current)
z_test, dz = 0.5 * thickness, 1e-3 * thickness
fall = [drop * (z / thickness)**(4 / 3) for z in
        (z_test - dz, z_test, z_test + dz)]
curvature = (fall[0] - 2 * fall[1] + fall[2]) / dz**2
ion_charge = current / np.sqrt(2 * e * fall[1] / mass)
assert abs(const.epsilon_0 * curvature / ion_charge - 1) < 1e-4


def cross_sheath(entry_speed, modulation=0.0, omega=0.0, phase=0.0, dt=1e-3):
    """Velocity-Verlet flight; units: thickness, sqrt(2 e drop/m), e drop."""
    z, v = np.zeros_like(entry_speed), entry_speed.copy()
    energy = np.full_like(v, np.nan)
    arrival = np.full_like(v, np.nan)

    def acceleration(place, time):
        return (2 / 3) * np.cbrt(place) * (
            1 + modulation * np.sin(omega * time + phase))
    a = acceleration(z, 0.0)
    for step in range(8000):
        z_new = z + v * dt + 0.5 * a * dt**2
        a_new = acceleration(z_new, (step + 1) * dt)
        v_new = v + 0.5 * (a + a_new) * dt
        hit = (z < 1) & (z_new >= 1)
        if hit.any():
            part = (1 - z[hit]) / (z_new[hit] - z[hit])
            energy[hit] = v[hit]**2 + part * (v_new[hit]**2 - v[hit]**2)
            arrival[hit] = (step + part) * dt
        z, v, a = z_new, v_new, a_new
        if z.min() >= 1:
            break
    assert np.isfinite(energy).all()
    return energy, arrival


n_flight = 4000
entry_energy = -ion_T * np.log((np.arange(n_flight) + 0.5) / n_flight)
entry_speed = np.sqrt(entry_energy / drop)
wall, arrival = cross_sheath(entry_speed)
wall_eV = drop * wall
assert np.max(np.abs(wall_eV - drop - entry_energy)) < 0.01 * ion_T
assert abs(wall_eV.mean() - drop - ion_T) < 0.01 * ion_T
time_unit = thickness / np.sqrt(2 * e * drop / mass)
transit = arrival.mean() * time_unit
phases = 2 * np.pi * rng.random(n_flight)
wall_rf, _ = cross_sheath(entry_speed, ripple,
                          2 * np.pi * rf_frequency * time_unit, phases)

# Drift at the Bohm speed, and the kinetic Bohm criterion
u = np.sqrt(electron_T / ion_T)
drift_flux = average(normal_energy, 1, u)
drift_density = average(normal_energy, 0, u)
assert abs(drift_flux - (u**2 / 2 + 1.5)) < 1e-6
assert abs(drift_density - (u**2 / 2 + 0.5)) < 1e-6
drift_tan_sq = average(lambda v: 1 / (normal_energy(v) + drop / ion_T), 1, u)
flux_ratio = u / quad(lambda v: v * law_density(v) / 2, 0, np.inf)[0]
assert abs(flux_ratio - u * np.sqrt(2 * np.pi)) < 1e-6


def bohm_integral(cut):
    """(Te/m)<v^-2> with slow ions below cut*s removed; must be <= 1."""
    value = (quad(lambda v: law_density(v) / v**2, cut, 1, limit=300)[0]
             + quad(lambda v: law_density(v) / v**2, 1, np.inf)[0])
    return u**2 * value


assert bohm_integral(0.1) > 1
assert 9 < bohm_integral(0.001) / bohm_integral(0.01) < 11

# Charge exchange in the sheath
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_T)
free_path = 1 / (gas_density * cx_cross_section)
collision_chance = 1 - np.exp(-thickness / free_path)

show("Ion temperature T", ion_T, "eV", ".3f")
show("Ion temperature T in kelvin", ion_T * e / const.k, "K", ".0f")
show("Electron temperature", electron_T, "eV", ".1f")
show("Sheath drop", drop, "V", ".0f")
show("Sheath-edge ion density", edge_density * 1e-6, "cm^-3", ".1e")
show("Gas pressure", pressure_mtorr, "mTorr", ".1f")
show("Gas temperature", gas_T, "K", ".0f")
show("Ion mass", mass / const.atomic_mass, "u", ".2f")
show("Thermal speed s", s_thermal, "m/s", ".1f")
show("Ions in gas test", n_gas, "", "d")
show("Ions that crossed", n_cross, "", "d")
show("Mean normal energy, real crossers",
     ion_T * normal_energy(crossers).mean(), "eV", ".5f")
show("Mean normal energy, flux sampler",
     ion_T * normal_energy(v_right).mean(), "eV", ".5f")
show("Standard error, flux sampler",
     ion_T * normal_energy(v_right).std() / np.sqrt(n_cross), "eV", ".5f")
show("Mean normal energy, density sampler",
     ion_T * normal_energy(v_wrong).mean(), "eV", ".5f")
show("Density samples weighted by v", ion_T * weighted_mean, "eV", ".5f")
show("Quadrature mean, flux law", ion_T * flux_mean, "eV", ".5f")
show("Quadrature mean, density law", ion_T * density_mean, "eV", ".5f")
show("Energy std, flux law", ion_T * flux_std, "eV", ".5f")
show("Energy std, density law", ion_T * density_std, "eV", ".5f")
show("Mean total energy, crossers", ion_T * total_flux.mean(), "eV", ".5f")
show("Mean total energy, density", ion_T * total_density.mean(), "eV", ".5f")
show("KS distance to crossers, flux sampler", ks_right, "", ".4f")
show("KS distance to crossers, density sampler", ks_wrong, "", ".4f")
show("KS acceptance limit", ks_limit, "", ".4f")
show("Mean entry angle, crossers", np.degrees(angle_flux.mean()), "deg", ".2f")
show("Mean entry angle, density", np.degrees(angle_density.mean()),
     "deg", ".2f")
for tau, (right, wrong) in filling.items():
    show(f"Slab filling at st/L={tau:.0f}, flux", right, "Gamma L/s")
    show(f"Slab filling at st/L={tau:.0f}, density", wrong, "Gamma L/s")
for x, (right, wrong) in tan_sq.items():
    show(f"Wafer rms-tangent angle at x={x:.0f}, flux",
         rms_angle(right), "deg")
    show(f"Wafer rms-tangent angle at x={x:.0f}, density",
         rms_angle(wrong), "deg")
show("Mean normal energy at wafer, static sheath, undrifted entry", wall_eV.mean(), "eV")
show("Largest energy-shift error of integration",
     np.max(np.abs(wall_eV - drop - entry_energy)), "eV", ".1e")
show("Bohm drift energy", electron_T / 2, "eV", ".3f")
show("Drifting ions, flux mean energy", ion_T * drift_flux, "eV")
show("Drifting ions, density mean energy", ion_T * drift_density, "eV")
show("Wafer rms-tangent angle with drift", rms_angle(drift_tan_sq), "deg")
show("Bohm flux / half-Maxwellian flux of full Maxwellian",
     flux_ratio, "", ".2f")
show("Bohm integral, ions below 0.1 s removed (limit 1)",
     bohm_integral(0.1), "", ".0f")
show("Child-law sheath thickness", thickness * 1e3, "mm", ".3f")
show("Charge-exchange cross-section (high value)", cx_cross_section * 1e4,
     "cm^2", ".0e")
show("Charge-exchange mean free path at this value", free_path * 1e3, "mm", ".2f")
show("Charge-exchange chance in Child-law sheath at this value", 100 * collision_chance, "%", ".1f")
show("Radio frequency", rf_frequency * 1e-6, "MHz", ".2f")
show("Mean sheath transit time, undrifted entry", transit * 1e9, "ns", ".1f")
show("Transit time in rf periods, undrifted entry", transit * rf_frequency, "", ".2f")
show("Assumed ripple of drop", 100 * ripple, "%", ".0f")
show("Wafer energy std, static sheath, undrifted entry", wall_eV.std(), "eV")
show("Wafer energy std, with ripple, undrifted entry", drop * wall_rf.std(), "eV", ".2f")
print("finished without a failed check")
```

Output:

```
Ion temperature T: 0.050 eV
Ion temperature T in kelvin: 580 K
Electron temperature: 3.0 eV
Sheath drop: 100 V
Sheath-edge ion density: 3.0e+10 cm^-3
Gas pressure: 5.0 mTorr
Gas temperature: 500 K
Ion mass: 39.95 u
Thermal speed s: 347.5 m/s
Ions in gas test: 5000000
Ions that crossed: 248812
Mean normal energy, real crossers: 0.04997 eV
Mean normal energy, flux sampler: 0.04991 eV
Standard error, flux sampler: 0.00010 eV
Mean normal energy, density sampler: 0.02494 eV
Density samples weighted by v: 0.04988 eV
Quadrature mean, flux law: 0.05000 eV
Quadrature mean, density law: 0.02500 eV
Energy std, flux law: 0.05000 eV
Energy std, density law: 0.03536 eV
Mean total energy, crossers: 0.09977 eV
Mean total energy, density: 0.07474 eV
KS distance to crossers, flux sampler: 0.0033
KS distance to crossers, density sampler: 0.3044
KS acceptance limit: 0.0055
Mean entry angle, crossers: 44.96 deg
Mean entry angle, density: 57.26 deg
Slab filling at st/L=100, flux: 1.2483 Gamma L/s
Slab filling at st/L=100, density: 4.5185 Gamma L/s
Slab filling at st/L=10000, flux: 1.2533 Gamma L/s
Slab filling at st/L=10000, density: 8.1929 Gamma L/s
Wafer rms-tangent angle at x=1, flux: 37.6766 deg
Wafer rms-tangent angle at x=1, density: 41.0415 deg
Wafer rms-tangent angle at x=2000, flux: 1.2806 deg
Wafer rms-tangent angle at x=2000, density: 1.2808 deg
Mean normal energy at wafer, static sheath, undrifted entry: 100.0500 eV
Largest energy-shift error of integration: 8.9e-05 eV
Bohm drift energy: 1.500 eV
Drifting ions, flux mean energy: 1.5750 eV
Drifting ions, density mean energy: 1.5250 eV
Wafer rms-tangent angle with drift: 1.2710 deg
Bohm flux / half-Maxwellian flux of full Maxwellian: 19.42
Bohm integral, ions below 0.1 s removed (limit 1): 421
Child-law sheath thickness: 0.818 mm
Charge-exchange cross-section (high value): 1e-14 cm^2
Charge-exchange mean free path at this value: 10.36 mm
Charge-exchange chance in Child-law sheath at this value: 7.6 %
Radio frequency: 13.56 MHz
Mean sheath transit time, undrifted entry: 98.8 ns
Transit time in rf periods, undrifted entry: 1.34
Assumed ripple of drop: 10 %
Wafer energy std, static sheath, undrifted entry: 0.0499 eV
Wafer energy std, with ripple, undrifted entry: 2.90 eV
finished without a failed check
```
